# Graphene Landau levels compared with massive electrons and room temperature: a numerical check

```python
"""
Landau levels of graphene compared with massive electrons and with k_B T.

Result under test: H = v sigma.(p + e A) in a perpendicular field B has levels
    E_n = sgn(n) v sqrt(2 |n| hbar e B),   n = 0, +-1, +-2, ...
whereas a parabolic band of mass m has equal spacing hbar e B / m.

v: Dirac velocity; e: elementary charge (electron charge is -e);
magnetic length l = sqrt(hbar/(e B)); a: carbon-carbon distance.
Independent checks: a honeycomb lattice with Peierls phases for graphene,
a finite-difference Schroedinger equation for massive electrons, and
symbolic algebra for the squared Dirac Hamiltonian.
"""
import numpy as np
import sympy as sp
from scipy.constants import hbar, e, m_e, k, physical_constants
from scipy.linalg import eigh_tridiagonal

MEV = 1e-3 * e                 # one meV in joules
velocity = 1.0e6               # m/s, rough value for graphene
bond = 0.142e-9                # m, rough carbon-carbon distance
gaas_ratio = 0.067             # rough GaAs conduction mass / m_e
temperature = 300.0            # K
thermal = k * temperature / MEV


def magnetic_length(field):
    return np.sqrt(hbar / (e * field))


def dirac_level(n, field):
    """Derived formula, in meV."""
    return np.sign(n) * velocity * np.sqrt(2 * abs(n) * hbar * e * field) / MEV


def cyclotron_energy(mass, field):
    """Derived massive-electron spacing, in meV."""
    return hbar * e * field / mass / MEV


def lattice_levels(field, nmax):
    """Honeycomb lattice at fixed momentum along the zigzag direction.

    The chain alternates A and B sites. Two slanted bonds combine into
    2 t cos(angle), where the Peierls phase makes the angle vary with y.
    The window of 20 magnetic lengths contains only one valley.
    """
    length = magnetic_length(field)
    hopping = 2 * hbar * velocity / (3 * bond) / MEV
    rows = int(20 * length / (1.5 * bond))
    y = 1.5 * bond * (np.arange(rows + 1) - rows / 2)
    angle = np.pi / 3 + np.sqrt(3) * bond / 2 * y[:-1] / length**2
    links = np.ones(2 * rows)
    links[0::2] = 2 * np.cos(angle)
    values, vectors = eigh_tridiagonal(
        np.zeros(2 * rows + 1), links, select="i",
        select_range=(rows - nmax, rows + nmax))
    return hopping * values, vectors, y


def schroedinger_levels(mass, field, count):
    """Landau-gauge Schroedinger equation on a grid, in meV."""
    length = magnetic_length(field)
    x = np.linspace(-8, 8, 801) * length
    step = x[1] - x[0]
    diagonal = hbar**2 / (mass * step**2) + (e * field * x)**2 / (2 * mass)
    side = np.full(x.size - 1, -hbar**2 / (2 * mass * step**2))
    return eigh_tridiagonal(diagonal / MEV, side / MEV, eigvals_only=True,
                            select="i", select_range=(0, count - 1))


# Symbolic check of (sigma.pi)^2 on both spinor components, A = (0, B x).
X, Y = sp.symbols("x y", real=True)
H, Q, F = sp.symbols("hbar e B", positive=True)
up, down = sp.Function("f")(X, Y), sp.Function("g")(X, Y)


def pi_x(function):
    return -sp.I * H * sp.diff(function, X)


def pi_y(function):
    return -sp.I * H * sp.diff(function, Y) + Q * F * X * function


def sigma_pi(top, bottom):
    return (pi_x(bottom) - sp.I * pi_y(bottom), pi_x(top) + sp.I * pi_y(top))


squared = sigma_pi(*sigma_pi(up, down))
for result, function, sign in zip(squared, (up, down), (1, -1)):
    expected = (pi_x(pi_x(function)) + pi_y(pi_y(function))
                + sign * H * Q * F * function)
    assert sp.simplify(sp.expand(result - expected)) == 0

# Lattice levels at 1 T. Lattice corrections are of order n (a/l)^2.
nmax = 6
levels, states, y_sites = lattice_levels(1.0, nmax)
orders = np.arange(-nmax, nmax + 1)
formula = dirac_level(orders, 1.0)
assert np.allclose(levels, formula, rtol=1e-3, atol=1e-6)

# The zero state must be a bulk Gaussian on one sublattice.
density = states[:, nmax]**2
density_a = density[0::2]
weight_a = density_a.sum()
mean_y = np.sum(density_a * y_sites) / weight_a
rms = np.sqrt(np.sum(density_a * (y_sites - mean_y)**2) / weight_a)
assert abs(weight_a - 1) < 1e-6
assert abs(rms / (magnetic_length(1.0) / np.sqrt(2)) - 1) < 1e-2

# Square-root field law from lattice energies.
fields = np.array([1.0, 4.0, 16.0])
first = np.array([lattice_levels(b, 1)[0][2] for b in fields])
exponent = np.polyfit(np.log(fields), np.log(first), 1)[0]
assert abs(exponent - 0.5) < 2e-3

# Cyclotron mass E/v^2 gives the local spacing; n = 5 is not yet infinite.
mass_c = dirac_level(5, 1.0) * MEV / velocity**2
local_gap = (levels[nmax + 6] - levels[nmax + 4]) / 2
mass_gap = cyclotron_energy(mass_c, 1.0)
assert abs(local_gap / mass_gap - 1) < 1e-2

# Massive electrons: complete levels, including the half quantum.
masses = {"free electron": m_e, "GaAs": gaas_ratio * m_e}
for mass in masses.values():
    for field in (1.0, 10.0):
        numeric = schroedinger_levels(mass, field, 4)
        exact = (np.arange(4) + 0.5) * cyclotron_energy(mass, field)
        assert np.allclose(numeric, exact, rtol=1e-3)

# Fields at which the gap equals k_B T, checked with the numerical spectra.
field_graphene = (thermal * MEV)**2 / (2 * hbar * e * velocity**2)
assert abs(lattice_levels(field_graphene, 1)[0][2] / thermal - 1) < 1e-3
field_massive = {}
for name, mass in masses.items():
    field_massive[name] = mass * thermal * MEV / (hbar * e)
    pair = schroedinger_levels(mass, field_massive[name], 2)
    assert abs((pair[1] - pair[0]) / thermal - 1) < 1e-3


def midgap_occupation(energy):
    return 1 / (np.exp(energy / (2 * thermal)) + 1)


gap_one_percent = 2 * thermal * np.log(99)
field_one_percent = (gap_one_percent * MEV)**2 / (2 * hbar * e * velocity**2)
lattice_gap = lattice_levels(field_one_percent, 1)[0][2]
# The exponential amplifies the small lattice correction at high field.
assert abs(midgap_occupation(lattice_gap) / 0.01 - 1) < 0.05

bohr_magneton = physical_constants["Bohr magneton"][0]
zeeman = 2 * bohr_magneton * 1.0 / MEV
assert abs(zeeman / cyclotron_energy(m_e, 1.0) - 1) < 1e-6

# The claimed ordering at one tesla.
e1 = dirac_level(1, 1.0)
gap12 = dirac_level(2, 1.0) - e1
assert e1 > thermal > gap12
assert thermal > cyclotron_energy(masses["GaAs"], 1.0)

print(f"Input graphene velocity: {velocity:.2e} m/s")
print(f"Input carbon-carbon distance: {bond*1e9:.3f} nm")
print(f"Input GaAs mass: {gaas_ratio:.3f} m_e")
print(f"Input temperature: {temperature:.0f} K")
print(f"hbar: {hbar:.4e} J s")
print(f"Elementary charge: {e:.4e} C")
print(f"Electron mass: {m_e:.4e} kg")
print(f"Magnetic length at 1 T: {magnetic_length(1.0)*1e9:.2f} nm")
print(f"Estimate hbar v/l at 1 T: {dirac_level(1, 1.0)/np.sqrt(2):.2f} meV")
print(f"Graphene E_1 at 1 T: {e1*MEV:.3e} J")
for n in range(1, nmax + 1):
    print(f"n={n}, 1 T: formula {dirac_level(n, 1.0):.3f} meV, "
          f"lattice {levels[nmax+n]:.3f} meV")
print(f"Lattice hopping: {2*hbar*velocity/(3*bond)/e:.3f} eV")
print(f"Lattice field exponent of E_1: {exponent:.4f} (no unit)")
print(f"Zero-state rms width, lattice: {rms*1e9:.2f} nm")
print(f"Predicted zero-state width: "
      f"{magnetic_length(1.0)/np.sqrt(2)*1e9:.2f} nm")
print(f"Graphene gap E_2-E_1 at 1 T: {gap12:.2f} meV")
print(f"Cyclotron mass at E_5, 1 T: {mass_c/m_e:.5f} m_e")
print(f"Local gap near n=5, lattice: {local_gap:.3f} meV")
print(f"Local gap from cyclotron mass: {mass_gap:.3f} meV")
print(f"k_B T: {thermal:.2f} meV")
for field in (1.0, 10.0):
    energy = dirac_level(1, field)
    print(f"Graphene E_1 at {field:.0f} T: {energy:.2f} meV")
    print(f"  E_1/k_B T: {energy/thermal:.3f} (no unit)")
    print(f"  midgap occupation of n=1: "
          f"{midgap_occupation(energy):.4f} (no unit)")
    for name, mass in masses.items():
        spacing = cyclotron_energy(mass, field)
        print(f"  {name} spacing: {spacing:.4f} meV; "
              f"graphene ratio {energy/spacing:.1f}; "
              f"spacing/k_B T {spacing/thermal:.5f}")
print(f"Field for graphene E_1 = k_B T: {field_graphene:.3f} T")
for name, field in field_massive.items():
    print(f"Field for {name} spacing = k_B T: {field:.1f} T")
print(f"E_1 for 1% midgap occupation: {gap_one_percent:.1f} meV")
print(f"Field for 1% midgap occupation: {field_one_percent:.1f} T")
print(f"Spin splitting at 1 T, g=2: {zeeman:.4f} meV")
print(f"Spin splitting / graphene E_1: {zeeman/e1:.5f} (no unit)")
print("OK")
```

Printed output:

```
Input graphene velocity: 1.00e+06 m/s
Input carbon-carbon distance: 0.142 nm
Input GaAs mass: 0.067 m_e
Input temperature: 300 K
hbar: 1.0546e-34 J s
Elementary charge: 1.6022e-19 C
Electron mass: 9.1094e-31 kg
Magnetic length at 1 T: 25.66 nm
Estimate hbar v/l at 1 T: 25.66 meV
Graphene E_1 at 1 T: 5.813e-21 J
n=1, 1 T: formula 36.283 meV, lattice 36.282 meV
n=2, 1 T: formula 51.311 meV, lattice 51.310 meV
n=3, 1 T: formula 62.843 meV, lattice 62.841 meV
n=4, 1 T: formula 72.565 meV, lattice 72.562 meV
n=5, 1 T: formula 81.130 meV, lattice 81.126 meV
n=6, 1 T: formula 88.874 meV, lattice 88.868 meV
Lattice hopping: 3.090 eV
Lattice field exponent of E_1: 0.4999 (no unit)
Zero-state rms width, lattice: 18.14 nm
Predicted zero-state width: 18.14 nm
Graphene gap E_2-E_1 at 1 T: 15.03 meV
Cyclotron mass at E_5, 1 T: 0.01427 m_e
Local gap near n=5, lattice: 8.153 meV
Local gap from cyclotron mass: 8.113 meV
k_B T: 25.85 meV
Graphene E_1 at 1 T: 36.28 meV
  E_1/k_B T: 1.403 (no unit)
  midgap occupation of n=1: 0.3314 (no unit)
  free electron spacing: 0.1158 meV; graphene ratio 313.4; spacing/k_B T 0.00448
  GaAs spacing: 1.7279 meV; graphene ratio 21.0; spacing/k_B T 0.06684
Graphene E_1 at 10 T: 114.74 meV
  E_1/k_B T: 4.438 (no unit)
  midgap occupation of n=1: 0.0980 (no unit)
  free electron spacing: 1.1577 meV; graphene ratio 99.1; spacing/k_B T 0.04478
  GaAs spacing: 17.2788 meV; graphene ratio 6.6; spacing/k_B T 0.66837
Field for graphene E_1 = k_B T: 0.508 T
Field for free electron spacing = k_B T: 223.3 T
Field for GaAs spacing = k_B T: 15.0 T
E_1 for 1% midgap occupation: 237.6 meV
Field for 1% midgap occupation: 42.9 T
Spin splitting at 1 T, g=2: 0.1158 meV
Spin splitting / graphene E_1: 0.00319 (no unit)
OK
```
